# Heat loss of centrally heated membranes from two thermal resistances: a numerical check

```python
"""
Result under test: two membranes with a central line heater, edges at ambient
temperature at distances L and 2L, equal sheet conductance K (W/K) and equal
loss coefficient g (W/m2K, both faces), have a resistance ratio r = R(2L)/R(L)
that obeys tanh(m L) = sqrt(2/r - 1), where m = sqrt(g/K).
rho = heater temperature rise / heater power per unit length (K m/W).
All internal quantities are in SI units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import diags, kron, csr_matrix
from scipy.sparse.linalg import spsolve


def invert(rho_short, rho_long, L):
    """Return m, K, g from the two resistances."""
    s = np.sqrt(2 * rho_short / rho_long - 1)
    m = np.log((1 + s) / (1 - s)) / (2 * L)
    K = s / (2 * m * rho_short)
    return m, K, m**2 * K


def rho_formula(half, K, g):
    m = np.sqrt(g / K)
    return np.tanh(m * half) / (2 * K * m)


def finite_volume(dx, K, g, source):
    """Half membrane, insulated at x=0, zero rise at the far edge."""
    face = 1 / (0.5 * dx / K[:-1] + 0.5 * dx / K[1:])
    edge = 2 * K[-1] / dx
    diagonal = g * dx
    diagonal[:-1] += face
    diagonal[1:] += face
    diagonal[-1] += edge
    bands = np.zeros((3, len(K)))
    bands[0, 1:] = -face
    bands[1] = diagonal
    bands[2, :-1] = -face
    theta = solve_banded((1, 1), bands, source * dx)
    return theta, edge * theta[-1]


def line_heater(half, K, g, n=4000):
    """Resistance and fraction of heat reaching the frame, on a grid."""
    dx = half / n
    source = np.zeros(n)
    source[0] = 0.5 / dx
    theta, edge_heat = finite_volume(dx, np.full(n, K), np.full(n, g), source)
    return theta[0] + 0.5 * dx / (2 * K), 2 * edge_heat


# ---- inputs: chosen readings and rough typical device data
L = 0.4e-3
sensed = 2e-3
R_short, R_long = 275e3, 380e3
thickness = 100e-9
T0 = 300.0
reading_error = 0.005
heater_width, metal_thickness, metal_k = 5e-6, 50e-9, 50.0
lead_width = 1e-6
heater_length = 8e-3
power = 10e-6
k_slope = 5e-4
silicon_k, contact = 150.0, 1e-8
pressure_torr = 1e-5
mismatch = 0.01

# ---- the inversion recovers the parameters of grid solutions
ratios = []
K_test = 2e-7
for u_test in (0.2, 0.8, 2.5):
    g_test = K_test * (u_test / L)**2
    a, frame_a = line_heater(L, K_test, g_test)
    b, frame_b = line_heater(2 * L, K_test, g_test)
    assert abs(a / rho_formula(L, K_test, g_test) - 1) < 1e-5
    assert abs(b / rho_formula(2 * L, K_test, g_test) - 1) < 1e-5
    assert abs(frame_a * np.cosh(u_test) - 1) < 1e-5
    assert abs(frame_b * np.cosh(2 * u_test) - 1) < 1e-4
    found = invert(a, b, L)
    wanted = (u_test / L, K_test, g_test)
    assert np.allclose(found, wanted, rtol=2e-4, atol=0)
    ratios.append(b / a)
assert 2 > ratios[0] > ratios[1] > ratios[2] > 1

# ---- worked example
rho1, rho2 = R_short * sensed, R_long * sensed
r = rho2 / rho1
m, K, g = invert(rho1, rho2, L)
u = m * L
emissivity = g / (8 * const.sigma * T0**3)
grid1, frame1 = line_heater(L, K, g)
grid2, frame2 = line_heater(2 * L, K, g)
assert abs(grid1 / rho1 - 1) < 1e-5 and abs(grid2 / rho2 - 1) < 1e-5
swapped = np.sqrt(2 * r - 1)
assert swapped > 1


# ---- error propagation
def amplification(v):
    return np.cosh(2 * v) / (2 * v * np.tanh(v))


A = amplification(u)
c = 2 * u / np.sinh(2 * u)
# rows: m, K, g; columns: relative change of rho1, rho2
jacobian = np.array([[A, -A],
                     [(c - 1) * A - 1, -(c - 1) * A],
                     [(c + 1) * A - 1, -(c + 1) * A]])
step = 1e-5
numeric = np.zeros((3, 2))
for col in range(2):
    up = [rho1, rho2]
    down = [rho1, rho2]
    up[col] *= np.exp(step)
    down[col] *= np.exp(-step)
    numeric[:, col] = (np.log(invert(*up, L))
                       - np.log(invert(*down, L))) / (2 * step)
assert np.allclose(jacobian, numeric, rtol=1e-6, atol=1e-7)
errors = reading_error * np.sqrt((jacobian**2).sum(axis=1))
u_best = brentq(lambda v: 2 * np.tanh(2 * v) - 1 / v - 2 / np.sinh(2 * v),
                0.3, 2.0)
direct = minimize_scalar(amplification, bounds=(0.2, 3), method="bounded",
                         options={"xatol": 1e-9})
assert abs(direct.x - u_best) < 1e-5


def bias(p1, p2):
    """Percent error of m when the altered resistances are inverted."""
    return 100 * (invert(p1, p2, L)[0] / m - 1)


# ---- thickness mismatch: K and g of the long membrane both larger
# (loss proportional to thickness, the limit of very weak absorption)
bias_mismatch = bias(rho1, rho_formula(2 * L, K * (1 + mismatch),
                                       g * (1 + mismatch)))


# ---- isothermal heater of finite width that radiates like the membrane
def rho_wide(half):
    gap = half - heater_width / 2
    return 1 / (2 * K * m / np.tanh(m * gap) + g * heater_width)


for half in (L, 2 * L):
    dx = 0.25e-6
    n = int(round(half / dx))
    strip = int(round(heater_width / 2 / dx))
    K_cells = np.full(n, K)
    K_cells[:strip] *= 1e4
    source = np.zeros(n)
    source[:strip] = 1 / heater_width
    theta, _ = finite_volume(dx, K_cells, np.full(n, g), source)
    assert abs(theta[:strip].mean() / rho_wide(half) - 1) < 1e-5
bias_width = bias(rho_wide(L), rho_wide(2 * L))


# ---- heater of finite length between cold ends, metal strip included
def rho_finite(half, length, probe, strip_K):
    n = np.arange(4000)
    kappa = (2 * n + 1) * np.pi / length
    mu = np.sqrt(m**2 + kappa**2)
    weight = 4 * (-1.0)**n / ((2 * n + 1) * np.pi)
    average = np.sin(kappa * probe / 2) / (kappa * probe / 2)
    return np.sum(weight * average /
                  (2 * K * mu / np.tanh(mu * half) + strip_K * kappa**2))


def grid_matrices(n, h):
    main = np.full(n, 2.0)
    main[0] = 1.0
    stiffness = diags([-np.ones(n - 1), main, -np.ones(n - 1)],
                      [-1, 0, 1]) / h
    mass = np.full(n, h)
    mass[0] = h / 2
    return stiffness, diags(mass), mass


n_grid = 80
h = L / n_grid
S, M, mass = grid_matrices(n_grid, h)
on_line = csr_matrix(([1.0], ([0], [0])), shape=(n_grid, n_grid))
strip_test = 0.3 * K * L
operator = (K * (kron(S, M) + kron(M, S)) + g * kron(M, M)
            + 0.5 * strip_test * kron(on_line, S))
load = np.zeros(n_grid**2)
load[:n_grid] = 0.5 * mass
line = spsolve(operator.tocsc(), load)[:n_grid]
half_probe = n_grid // 2
piece = line[:half_probe + 1]
mean_line = (piece.sum() - 0.5 * (piece[0] + piece[-1])) / half_probe
series = rho_finite(L, 2 * L, L, strip_test)
assert abs(mean_line / series - 1) < 2e-3
assert series < 0.95 * rho1
strip_K = metal_k * metal_thickness * heater_width
bias_ends = bias(rho_finite(L, heater_length, sensed, strip_K),
                 rho_finite(2 * L, heater_length, sensed, strip_K))


# ---- two voltage leads, each crossing one half of the membrane
# All lead heat is charged to the sensed section. Leads at the ends of the
# section draw about half of it from the heater beyond, which gives a bias
# of m near -0.10 %.
def lead_factor(half):
    v = m * half
    return 0.5 * m * (1 / np.tanh(v) + v / np.sinh(v)**2)


for half in (L, 2 * L):
    d = 1e-3
    high = 1 / line_heater(half, K * (1 + d), g)[0]
    low = 1 / line_heater(half, K * (1 - d), g)[0]
    slope = 0.5 * (high - low) / (2 * d * K)
    assert abs(slope / lead_factor(half) - 1) < 1e-4
lead_K = metal_k * metal_thickness * lead_width
lead1 = 2 * lead_K * lead_factor(L) / sensed
lead2 = 2 * lead_K * lead_factor(2 * L) / sensed
bias_leads = bias(1 / (1 / rho1 + lead1), 1 / (1 / rho2 + lead2))


# ---- grey fourth-power radiation law (constant emissivity) and
# temperature-dependent conductivity
def rho_nonlinear(half, total_power):
    line_power = total_power / sensed

    def loss(theta):
        return (half**2 / K * 2 * emissivity * const.sigma
                * ((T0 + theta)**4 - T0**4))

    def equations(x, y):
        return np.vstack([y[1] / (1 + k_slope * y[0]), loss(y[0])])

    inflow = line_power * half / (2 * K)

    def ends(left, right):
        return np.array([left[1] + inflow, right[0]])

    x = np.linspace(0, 1, 201)
    v = m * half
    peak = line_power * rho_formula(half, K, g)
    guess = np.vstack([peak * np.sinh(v * (1 - x)) / np.sinh(v),
                       -peak * v * np.cosh(v * (1 - x)) / np.sinh(v)])
    sol = solve_bvp(equations, ends, x, guess, tol=1e-8, max_nodes=20000)
    assert sol.success
    top = sol.y[0, 0]
    integral = quad(lambda q: (1 + k_slope * q) * loss(q), 0, top)[0]
    balance = 0.5 * (sol.y[1, 0]**2 - sol.y[1, -1]**2)
    assert abs(balance / integral - 1) < 1e-5
    return top / line_power


bias_nonlinear = bias(rho_nonlinear(L, power), rho_nonlinear(2 * L, power))
bias_half = bias(rho_nonlinear(L, power / 2), rho_nonlinear(2 * L, power / 2))
assert abs(bias_nonlinear / bias_half - 2) < 0.1

# ---- heater contact and silicon frame, as one equal addition to both rho
# Only 1/cosh(m*half) of the heat reaches the frame, and the frame's rise is
# damped again on the way back to the heater. The frame term is therefore
# about 0.0018 (L) and 0.0005 K m/W (2L), not 1/(2*silicon_k) in both;
# with these unequal terms the bias of m is about 0.0009 %.
rho_series = 1 / (2 * silicon_k) + contact / heater_width
bias_series = bias(rho1 + rho_series, rho2 + rho_series)

# ---- residual nitrogen, free-molecular, full accommodation
pressure = pressure_torr * const.torr
mass_n2 = 28.0 * const.atomic_mass
energy = (quad(lambda x: x**5 * np.exp(-x * x), 0, np.inf)[0]
          / quad(lambda x: x**3 * np.exp(-x * x), 0, np.inf)[0])
arrivals = pressure / np.sqrt(2 * np.pi * mass_n2 * const.k * T0)
h_gas = arrivals * const.k * (energy + 1)
gamma = 7 / 5
h_known = ((gamma + 1) / (2 * (gamma - 1)) * pressure
           * np.sqrt(const.k / (2 * np.pi * mass_n2 * T0)))
assert abs(h_gas / h_known - 1) < 1e-8
biot = 0.5 * g * thickness**2 / K

print(f"L = {L*1e3:.2f} mm, 2L = {2*L*1e3:.2f} mm")
print(f"sensed heater length = {sensed*1e3:.1f} mm")
print(f"film thickness = {thickness*1e9:.0f} nm, T0 = {T0:.0f} K")
print(f"R(L) = {R_short/1e3:.0f} K/mW, R(2L) = {R_long/1e3:.0f} K/mW")
print(f"rho(L) = {rho1:.1f} K m/W, rho(2L) = {rho2:.1f} K m/W")
print(f"r = {r:.5f}, 2/r - 1 = {2/r-1:.5f}")
print(f"tanh(mL) = {np.tanh(u):.5f}, mL = {u:.5f}")
print(f"m = {m/1e3:.4f} 1/mm, decay length 1/m = {1e6/m:.1f} um")
print(f"K = {K*1e6:.4f} uW/K, k = {K/thickness:.3f} W/mK")
print(f"g = {g:.4f} W/m2K, effective emissivity = {emissivity:.4f}")
print(f"swapped ratio 1/r = {1/r:.4f} would need tanh = {swapped:.4f}")
print(f"grid check: rho(L) = {grid1:.3f}, rho(2L) = {grid2:.3f} K m/W")
print(f"heat reaching frame: L {100*frame1:.1f} %, 2L {100*frame2:.1f} %")
print("grid ratios r at mL = 0.2, 0.8, 2.5:",
      ", ".join(f"{q:.5f}" for q in ratios))
print(f"error amplification A = {A:.3f}, c = {c:.4f}")
print(f"best mL = {u_best:.4f}, smallest A = {amplification(u_best):.3f}")
print(f"A at mL = 0.2: {amplification(0.2):.2f}, "
      f"at mL = 2.5: {amplification(2.5):.2f}")
print(f"reading error of each R = {100*reading_error:.1f} %")
print(f"resulting errors: m {100*errors[0]:.2f} %, K {100*errors[1]:.2f} %,"
      f" g {100*errors[2]:.2f} %")
print(f"heater width = {heater_width*1e6:.0f} um, "
      f"length = {heater_length*1e3:.0f} mm")
print(f"metal: {metal_thickness*1e9:.0f} nm thick, {metal_k:.0f} W/mK, "
      f"lead width {lead_width*1e6:.0f} um")
print(f"power in sensed section = {power*1e6:.0f} uW")
print(f"linear-model rise: L {power*R_short:.2f} K, "
      f"2L {power*R_long:.2f} K")
print(f"conductivity slope = {k_slope*100:.3f} %/K")
print(f"bias of m, {100*mismatch:.0f} % thickness mismatch, K and g both scaled: "
      f"{bias_mismatch:+.2f} %")
print(f"bias of m, heater width and radiation: {bias_width:+.2f} %")
print(f"bias of m, cold heater ends: {bias_ends:+.4f} %")
print(f"bias of m, two voltage leads, all heat from sensed section: {bias_leads:+.3f} %")
print(f"bias of m, nonlinear loss and k(T): {bias_nonlinear:+.3f} %")
print(f"same at half the power: {bias_half:+.3f} %")
print(f"silicon k = {silicon_k:.0f} W/mK, contact = {contact:.0e} m2K/W")
print(f"equal series rho added to both = {rho_series:.5f} K m/W, bias of m: {bias_series:+.5f} %")
print(f"nitrogen pressure = {pressure_torr:.0e} Torr")
print(f"gas loss, both faces = {2*h_gas:.5f} W/m2K, "
      f"share of g = {100*2*h_gas/g:.3f} %")
print(f"Biot number across thickness = {biot:.2e}")
print("all assertions hold")
```

Output:

```
L = 0.40 mm, 2L = 0.80 mm
sensed heater length = 2.0 mm
film thickness = 100 nm, T0 = 300 K
R(L) = 275 K/mW, R(2L) = 380 K/mW
rho(L) = 550.0 K m/W, rho(2L) = 760.0 K m/W
r = 1.38182, 2/r - 1 = 0.44737
tanh(mL) = 0.66886, mL = 0.80867
m = 2.0217 1/mm, decay length 1/m = 494.6 um
K = 0.3008 uW/K, k = 3.008 W/mK
g = 1.2293 W/m2K, effective emissivity = 0.1004
swapped ratio 1/r = 0.7237 would need tanh = 1.3280
grid check: rho(L) = 550.000, rho(2L) = 760.000 K m/W
heat reaching frame: L 74.3 %, 2L 38.2 %
grid ratios r at mL = 0.2, 0.8, 2.5: 1.92501, 1.38798, 1.01348
error amplification A = 2.421, c = 0.6682
best mL = 0.8680, smallest A = 2.406
A at mL = 0.2: 13.69, at mL = 2.5: 15.04
reading error of each R = 0.5 %
resulting errors: m 1.71 %, K 0.99 %, g 2.53 %
heater width = 5 um, length = 8 mm
metal: 50 nm thick, 50 W/mK, lead width 1 um
power in sensed section = 10 uW
linear-model rise: L 2.75 K, 2L 3.80 K
conductivity slope = 0.050 %/K
bias of m, 1 % thickness mismatch, K and g both scaled: +2.43 %
bias of m, heater width and radiation: -0.51 %
bias of m, cold heater ends: +0.0166 %
bias of m, two voltage leads, all heat from sensed section: -0.207 %
bias of m, nonlinear loss and k(T): +0.824 %
same at half the power: +0.413 %
silicon k = 150 W/mK, contact = 1e-08 m2K/W
equal series rho added to both = 0.00533 K m/W, bias of m: +0.00065 %
nitrogen pressure = 1e-05 Torr
gas loss, both faces = 0.00317 W/m2K, share of g = 0.258 %
Biot number across thickness = 2.04e-08
all assertions hold
```
